\section*{Prefactor of tunnelling through a thick rectangular barrier with unequal masses}

\section{From the wave equation to the prefactor}

Q: Tunnelling through a thick barrier is governed by a decaying exponential. You say that the number in front of it can be derived even when the electron has different masses in the two contacts and in the barrier. What problem are you solving?

A: An electron of energy $E$ moves along $z$, at normal incidence on flat interfaces. The left contact fills $z<0$, with band edge $V_1$ and effective mass $m_1$. The barrier fills $0<z<d$, with edge $U$ and mass $m_b$. The right contact fills $z>d$, with edge $V_3$ and mass $m_3$. All masses are positive and $V_1,V_3<E<U$. The bands are parabolic, and the electron neither loses energy nor scatters inside the barrier. In Hartree atomic units ($\hbar=m_e=e=1$) the envelope function $\psi$ obeys
\begin{equation}
-\frac12\frac{d}{dz}\left(\frac{1}{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi .
\label{eq:wave}
\end{equation}
The wave arrives from the left, and on the right there is an outgoing wave and nothing coming in.

Q: I object already. You have put the mass between the two derivatives. Had you put it elsewhere, the matching at the interfaces would change, and so would your prefactor.

A: It would. The ordering in Eq.~\eqref{eq:wave} is an assumption of the model. It makes the kinetic operator Hermitian, and its consequences follow from writing the equation as a pair of first-order equations. With $\chi=\psi'/m$,
\begin{equation}
\psi'=m\chi,\qquad \chi'=2(V-E)\psi .
\label{eq:pair}
\end{equation}
Integrate both over a short interval of length $\epsilon$ around an interface. The right-hand sides may jump but stay finite, so the integrals vanish with $\epsilon$. Hence $\psi$ and $\chi$ are both continuous, while $\psi'=m\chi$ jumps wherever the mass does.

Q: Why not keep $\psi'$ continuous, as for a single mass?

A: Because current would be lost or created at the interface. The particle current is $J=\operatorname{Im}(\psi^*\chi)$, and from Eq.~\eqref{eq:pair}
\begin{equation}
(\psi^*\chi)'=(m\chi^*)\chi+\psi^*\,2(V-E)\psi
=m|\chi|^2+2(V-E)|\psi|^2 .
\end{equation}
The right side is real, so $J'=0$ within each region, and continuity of $\psi$ and $\chi$ carries $J$ across the interfaces. If $\psi$ and $\psi'$ were continuous instead, $\operatorname{Im}(\psi^*\psi')$ would be continuous and $J=\operatorname{Im}(\psi^*\psi')/m$ would jump by the ratio of the masses.

Current conservation alone does not prove the condition. If $\psi$ were multiplied by a real number $a$ at the interface and $\chi$ by $1/a$, then $J$ would also survive. Such a jump could represent a strong change of the atomic-scale wavefunction between two materials. The model takes $a=1$, and what follows holds for that choice.

Q: Then define the transmission. Is it the squared amplitude of the outgoing wave?

A: Not when the velocities differ. In a contact, Eq.~\eqref{eq:pair} gives $\psi''=-2m_j(E-V_j)\psi$, so the wavenumber and velocity are
\begin{equation}
k_j=\sqrt{2m_j(E-V_j)},\qquad
v_j=\frac{k_j}{m_j}=\sqrt{\frac{2(E-V_j)}{m_j}},\qquad j=1,3 .
\label{eq:vcontact}
\end{equation}
This $v_j$ is the group velocity $dE/dk_j$. Take an incident wave of unit amplitude:
\begin{align}
z<0:&\quad \psi=e^{ik_1z}+r\,e^{-ik_1z},
&\chi&=iv_1\left(e^{ik_1z}-r\,e^{-ik_1z}\right),\\
z>d:&\quad \psi=t\,e^{ik_3(z-d)},
&\chi&=iv_3\,t\,e^{ik_3(z-d)} .
\end{align}
On the right the current is $v_3|t|^2$. On the left, at $z=0$,
\begin{equation}
\psi^*\chi=iv_1(1+r^*)(1-r)=iv_1\left(1-|r|^2+r^*-r\right).
\end{equation}
Since $r^*-r$ is imaginary, $iv_1(r^*-r)$ is real and adds nothing to the current. Therefore $J=v_1(1-|r|^2)$. The incident current is $v_1$, and equating the currents on the two sides gives
\begin{equation}
T=\frac{v_3}{v_1}|t|^2,\qquad R=|r|^2,\qquad R+T=1 .
\label{eq:Tdef}
\end{equation}

Q: In the barrier there is no propagating wave. What takes the place of the velocity there?

A: There $\psi''=2m_b(U-E)\psi$, with solutions $e^{\pm\kappa z}$. Define
\begin{equation}
\kappa=\sqrt{2m_b(U-E)},\qquad
v_b=\frac{\kappa}{m_b}=\sqrt{\frac{2(U-E)}{m_b}} .
\label{eq:vb}
\end{equation}
For $e^{\pm\kappa z}$ the ratio $\chi/\psi$ is $\pm v_b$, while for a travelling wave $e^{\pm ik_jz}$ it is $\pm iv_j$. Matching compares these ratios, so $v_b$ stands beside $v_1$ and $v_3$ in the algebra. I call it the evanescent velocity. It is a matching parameter with the dimension of a velocity, and nothing here says that the electron crosses the barrier at that speed.

Q: A real decaying exponential carries no current. How can anything come out on the far side?

A: Both exponentials are present, with a phase between them. Put $s=z-d$, so that the right interface is at $s=0$, and write
\begin{equation}
\psi=a\,e^{-\kappa s}+b\,e^{\kappa s},\qquad
\chi=v_b\left(-a\,e^{-\kappa s}+b\,e^{\kappa s}\right).
\label{eq:barrier}
\end{equation}
In $\psi^*\chi$ the terms $-v_b|a|^2e^{-2\kappa s}$ and $v_b|b|^2e^{2\kappa s}$ are real. The cross terms leave
\begin{equation}
J=v_b\operatorname{Im}(a^*b-ab^*)=2v_b\operatorname{Im}(a^*b).
\end{equation}
The current needs both coefficients. They follow from the outgoing wave at $s=0$, where $\psi=t$ and $\chi=iv_3t$:
\begin{equation}
a+b=t,\qquad b-a=\frac{iv_3}{v_b}\,t .
\end{equation}
Half the difference and half the sum of these equations give
\begin{equation}
a=\frac t2\left(1-\frac{iv_3}{v_b}\right),\qquad
b=\frac t2\left(1+\frac{iv_3}{v_b}\right).
\label{eq:ab}
\end{equation}
The two coefficients have the same modulus.

Q: Now connect this to the incident wave without slipping in an approximation.

A: At $z=0$ the left contact has $\psi(0)=1+r$ and $\chi(0)=iv_1(1-r)$. Dividing the second by $iv_1$ and adding the first removes $r$:
\begin{equation}
1=\frac12\left[\psi(0)+\frac{\chi(0)}{iv_1}\right].
\label{eq:project}
\end{equation}
The same point is $s=-d$ in Eq.~\eqref{eq:barrier}, so
\begin{equation}
\psi(0)=a\,e^{\kappa d}+b\,e^{-\kappa d},\qquad
\chi(0)=v_b\left(-a\,e^{\kappa d}+b\,e^{-\kappa d}\right).
\end{equation}
Because $1/i=-i$, the $a$ term of $\chi(0)/(iv_1)$ is $+i(v_b/v_1)a\,e^{\kappa d}$ and the $b$ term is $-i(v_b/v_1)b\,e^{-\kappa d}$. Equation~\eqref{eq:project} becomes
\begin{equation}
1=\frac12\left[a\left(1+\frac{iv_b}{v_1}\right)e^{\kappa d}
+b\left(1-\frac{iv_b}{v_1}\right)e^{-\kappa d}\right].
\end{equation}
Inserting Eq.~\eqref{eq:ab} and collecting the constants gives
\begin{equation}
1=\frac t4\left(\alpha\,e^{\kappa d}+\alpha^*e^{-\kappa d}\right),\qquad
\alpha=\left(1-\frac{iv_3}{v_b}\right)\left(1+\frac{iv_b}{v_1}\right).
\label{eq:alpha}
\end{equation}
The second coefficient is $\alpha^*$ because each of its factors is the complex conjugate of the corresponding factor of $\alpha$. Nothing has been neglected.

Q: For a thick barrier you will drop $e^{-\kappa d}$. But you have just told me that the current needs both exponentials.

A: I do not drop $b$ from the barrier wave. Its effect at the exit is already contained in Eq.~\eqref{eq:ab}, where it has the same size as $a$. What I drop is its contribution at the entrance, where it is smaller than that of $a$ by $e^{-2\kappa d}$. Then $1\simeq(t/4)\,\alpha\,e^{\kappa d}$ and
\begin{equation}
|t|^2\simeq\frac{16\,e^{-2\kappa d}}{|\alpha|^2},\qquad
|\alpha|^2=\frac{v_b^2+v_3^2}{v_b^2}\;\frac{v_1^2+v_b^2}{v_1^2}.
\label{eq:alpha2}
\end{equation}
Multiplication by $v_3/v_1$, as Eq.~\eqref{eq:Tdef} requires, turns the factor $v_1^2$ in the numerator into $v_1v_3$:
\begin{equation}
T\simeq P\,e^{-2\kappa d},\qquad
P=\frac{16\,v_1v_b^2v_3}{(v_1^2+v_b^2)(v_3^2+v_b^2)} .
\label{eq:P}
\end{equation}
The masses enter $P$ through the velocities. They enter the exponent through $\kappa$.

Q: How thick is thick? I want a bound on the error, not a phrase.

A: Put $x=e^{-2\kappa d}$ and keep both terms of Eq.~\eqref{eq:alpha}. Taking $\alpha e^{\kappa d}$ outside the bracket gives
\begin{equation}
\frac{T}{Px}=\frac{1}{\left|1+(\alpha^*/\alpha)\,x\right|^2}.
\label{eq:correction}
\end{equation}
The number $\alpha^*/\alpha$ has modulus one, so the modulus in the denominator lies between $1-x$ and $1+x$. Therefore
\begin{equation}
\frac{1}{(1+x)^2}\le\frac{T}{Px}\le\frac{1}{(1-x)^2}.
\label{eq:error}
\end{equation}
For small $x$ the error of Eq.~\eqref{eq:P}, relative to $Px$, is at most about $2x$, whatever the masses and velocities. The condition for a thick barrier is $e^{-2\kappa d}\ll1$. A large width in nanometres is not enough if $E$ lies so near the barrier top that $\kappa d$ is small.

Q: And if it is small?

A: Then use the result for any width. Multiplying out $\alpha$, with $(v_3/v_b)(v_b/v_1)=v_3/v_1$,
\begin{equation}
\alpha=1+\frac{v_3}{v_1}+i\left(\frac{v_b}{v_1}-\frac{v_3}{v_b}\right).
\label{eq:alphaparts}
\end{equation}
In the sum $\alpha e^{\kappa d}+\alpha^*e^{-\kappa d}$ the real parts add to $2\operatorname{Re}\alpha\cosh\kappa d$ and the imaginary parts to $2i\operatorname{Im}\alpha\sinh\kappa d$. Equation~\eqref{eq:alpha} then gives
\begin{equation}
|t|^2=\frac{4}{(\operatorname{Re}\alpha)^2\cosh^2\kappa d
+(\operatorname{Im}\alpha)^2\sinh^2\kappa d}.
\end{equation}
Multiply by $v_3/v_1$, then multiply numerator and denominator by $v_1^2$:
\begin{equation}
T=\frac{4v_1v_3}{(v_1+v_3)^2\cosh^2\kappa d
+\left(v_b-\dfrac{v_1v_3}{v_b}\right)^2\sinh^2\kappa d}.
\label{eq:exact}
\end{equation}

Q: This does not look like Eq.~\eqref{eq:P}. Show me that they agree.

A: For large $\kappa d$ both squared hyperbolic functions approach $e^{2\kappa d}/4$. The sum of their coefficients is
\begin{align}
(v_1+v_3)^2+\left(v_b-\frac{v_1v_3}{v_b}\right)^2
&=v_1^2+2v_1v_3+v_3^2+v_b^2-2v_1v_3+\frac{v_1^2v_3^2}{v_b^2}\nonumber\\
&=\frac{v_1^2v_b^2+v_3^2v_b^2+v_b^4+v_1^2v_3^2}{v_b^2}\nonumber\\
&=\frac{(v_1^2+v_b^2)(v_3^2+v_b^2)}{v_b^2}.
\end{align}
Dividing $4v_1v_3$ by one quarter of this, and by $e^{2\kappa d}$, restores Eq.~\eqref{eq:P}.

Q: What happens at the barrier top? Your $P$ vanishes there with $v_b$, yet I see no reason for the electron to be stopped.

A: It is not stopped. As $E\to U$ at fixed $d$, $\kappa d\to0$ and the thick formula no longer applies. In Eq.~\eqref{eq:exact} we have $\cosh\kappa d\to1$, $v_b\sinh\kappa d\to0$ and $\sinh(\kappa d)/v_b\to\kappa d/v_b=m_bd$. Hence
\begin{equation}
T\to\frac{4v_1v_3}{(v_1+v_3)^2+(m_bd\,v_1v_3)^2},
\end{equation}
which is finite. The other end is different. As $E$ approaches the higher of the two contact edges, the velocity in that contact goes to zero. Both $P$ and the exact $T$ then vanish in proportion to it, provided the other contact velocity stays finite.

Q: One more restriction troubles me. Electrons do not all arrive at normal incidence.

A: If the interfaces are smooth, the wavevector $k_\parallel$ along them is conserved. A factor $e^{i\mathbf k_\parallel\cdot\mathbf r_\parallel}$ then adds $k_\parallel^2/(2m_\parallel)$ to the potential in each region, where $m_\parallel$ is that region's mass for motion along the interface. Equation~\eqref{eq:wave} is otherwise unchanged. One replaces $V_j$ and $U$ by the raised edges, and the formulas hold as long as both contacts still have positive energy left for normal motion. At fixed $E$ the raised edges lower $v_1$ and $v_3$ and increase $\kappa$ and $v_b$. If the masses $m_\parallel$ differ, the edges rise by different amounts, and the effect cannot be absorbed in a single shift of $E$.

\section{The bound of four and a real junction}

Q: Before I attack the bound, restate what we carry over.

A: The contact velocities are $v_j=\sqrt{2(E-V_j)/m_j}$ for $j=1,3$. The barrier has $\kappa=\sqrt{2m_b(U-E)}$ and evanescent velocity $v_b=\kappa/m_b$. With $x=e^{-2\kappa d}\ll1$, the transmission is $T\simeq Px$ with $P$ from Eq.~\eqref{eq:P}. Equation~\eqref{eq:exact} gives $T$ for any width.

Q: The formula for $P$ starts with sixteen. How can it never exceed four?

A: The denominator grows as well. Split $P$ into one factor for each interface:
\begin{equation}
P=g_1g_3,\qquad g_j=\frac{4v_jv_b}{v_j^2+v_b^2}.
\label{eq:g}
\end{equation}
Each factor is positive, and its distance from two is
\begin{equation}
2-g_j=\frac{2v_j^2+2v_b^2-4v_jv_b}{v_j^2+v_b^2}
=\frac{2(v_j-v_b)^2}{v_j^2+v_b^2}\ge0 .
\end{equation}
So $0<g_j\le2$, and therefore $P\le4$. If either factor is below two, the product is below four. Equality thus requires
\begin{equation}
v_1=v_3=v_b .
\end{equation}
Equal wavenumbers, $k_1=k_3=\kappa$, are not the condition unless the masses are equal too.

Q: Four times an exponential exceeds one when the barrier is thin. Your optimum transmits more electrons than arrive.

A: The thick formula would, outside its range. The exact $T$ does not. In Eq.~\eqref{eq:exact} the $\sinh^2$ term is not negative, and $(v_1+v_3)^2-4v_1v_3=(v_1-v_3)^2\ge0$. Hence
\begin{equation}
T\le\frac{4v_1v_3}{(v_1+v_3)^2\cosh^2\kappa d}\le\frac{1}{\cosh^2\kappa d}
=\frac{4x}{(1+x)^2}<4x ,
\end{equation}
where $\cosh^2\kappa d=(1+x)^2/(4x)$ was used. So $T<4e^{-2\kappa d}$ for every $d>0$, and $T<1$ as well. With all three velocities equal, both of the first two inequalities become equalities and $T=1/\cosh^2\kappa d$.

Q: Then matching removes the reflection, as it does for a wave on a line?

A: No. A thick barrier reflects nearly everything, matched or not, since $R=1-T$. Matching controls how much of the wave stands at the barrier face. To leading order, the wave at the entrance is the decaying one, with $\chi(0)=-v_b\psi(0)$. Equation~\eqref{eq:project} then gives $\psi(0)=2/(1+iv_b/v_1)$. The density at the face per unit incident current is
\begin{equation}
\frac{|\psi(0)|^2}{v_1}=\frac{4v_1}{v_1^2+v_b^2}=\frac{g_1}{v_b}.
\end{equation}
A slow electron has nearly a node at the face. A fast one has a larger $|\psi(0)|^2$, but a given current then contains fewer electrons per unit length. For fixed $v_b$ the best compromise is $v_1=v_b$.

At the exit the decaying part has amplitude $a$. By Eq.~\eqref{eq:ab} the outgoing current is
\begin{equation}
v_3|t|^2=\frac{4v_3|a|^2}{1+v_3^2/v_b^2}=g_3v_b|a|^2 .
\end{equation}
In between, $|a|^2\simeq|\psi(0)|^2x$. Multiplying the three steps gives $T\simeq(g_1/v_b)\,x\,(g_3v_b)=g_1g_3x$. The factor $g_1$ belongs to entering the barrier and $g_3$ to leaving it.

Q: Can a given junction be tuned to four by choosing the energy?

A: In general it cannot. Matching contact $j$ means $(E-V_j)/m_j=(U-E)/m_b$. With $\delta_j=U-E$ for the depth below the barrier edge, $E-V_j=U-V_j-\delta_j$, and
\begin{equation}
\delta_j=\frac{m_b}{m_j+m_b}(U-V_j).
\label{eq:match}
\end{equation}
Four is reached if $\delta_1=\delta_3$. Identical contacts satisfy this. Different contacts need a coincidence of masses and band edges.

Q: Show me a junction that somebody might build.

A: Take a metal, a thin oxide and degenerate n-type silicon, with rough values for aluminium, SiO$_2$ and a (100) silicon surface. Measured from the metal band bottom, the electron has $E=12.0$ eV, the oxide edge is at 15.0 eV and the silicon edge at 11.9 eV. The masses are 1.0 in the metal, 0.5 in the oxide and 0.9 in silicon, in electron masses. The oxide is 1.5 nm thick. The silicon mass is that of the two valleys whose long axis is normal to the surface.

With $\hbar$ restored, $\kappa=\sqrt{2m_b(U-E)}/\hbar=6.275$ nm$^{-1}$ and $v_b=\hbar\kappa/m_b=1453$ km/s. The contact velocities are 2055 km/s in the metal and 198 km/s in silicon. Their ratios to $v_b$ follow from energy over mass:
\begin{align}
\frac{v_1}{v_b}&=\sqrt{\frac{12.0/1.0}{3.0/0.5}}=1.414,
&g_1&=\frac{4(1.414)}{1.414^2+1}=1.89,\\
\frac{v_3}{v_b}&=\sqrt{\frac{0.1/0.9}{3.0/0.5}}=0.136,
&g_3&=\frac{4(0.136)}{0.136^2+1}=0.53 .
\end{align}
The unrounded product is $P=1.01$. The exponent is $2\kappa d=2(6.275)(1.5)=18.8$, so $x=6.7\times10^{-9}$ and $T=6.7\times10^{-9}$.

Q: So the prefactor is one, and I could have left it out.

A: Here, yes, because a nearly matched metal side offsets a poorly matched silicon side. The separate factors are not one. Wavenumbers in place of velocities would give $P=1.16$, which is 15\% too high. That modest error hides two larger ones: with $k_1/\kappa=2.83$ and $k_3/\kappa=0.245$, $g_1$ would fall to 1.26 and $g_3$ would rise to 0.92.

Q: Could another energy bring this junction to four?

A: Equation~\eqref{eq:match} places the matching energies at $0.5(15.0)/1.5=5.0$ eV below the oxide edge for the metal and $0.5(3.1)/1.4=1.1$ eV below it for silicon. They do not coincide, and the first lies below the silicon band edge. A numerical maximization of $P$ over the energies between the silicon and oxide edges gives 3.0, at 1.6 eV below the oxide edge. The electron would then be 1.5 eV above the silicon edge, where I would not trust a parabolic band.

Q: Is 1.5 nm thick enough for your formula?

A: Yes, since its relative error is at most about $2x$. To see it fail, keep everything else fixed and shrink the width formally. The exact $T$ is 0.97 of the thick formula at 0.3 nm and 0.71 of it at 0.1 nm, a width at which a continuous oxide is no longer a sensible picture. The sign follows from Eq.~\eqref{eq:alphaparts}: here $\operatorname{Re}\alpha=1.10$ exceeds $\operatorname{Im}\alpha=0.57$, so $\alpha^*/\alpha$ has a positive real part and the denominator of Eq.~\eqref{eq:correction} exceeds one.

Q: A real oxide is not a rectangle. An electron in it attracts image charges.

A: That is a large omission. For an electron at $z$ in the oxide, let $\rho_M=-1$ and $\rho_S=(\epsilon-\epsilon_S)/(\epsilon+\epsilon_S)$ be the image strengths at the metal and silicon faces, and $p=\rho_M\rho_S$. Repeated reflection puts images $\rho_Mp^n$ at distance $2(z+nd)$ and $\rho_Sp^n$ at $2(d-z+nd)$, for $n\ge0$, and two images $p^n$ at $2nd$, for $n\ge1$. The energy is half the charge times their potential:
\begin{equation}
W=\frac1{4\epsilon}\left[\sum_{n=0}^{\infty}p^n\left(\frac{\rho_M}{z+nd}
+\frac{\rho_S}{d-z+nd}\right)-\frac2d\ln(1-p)\right],
\end{equation}
where $\sum_{n\ge1}p^n/n=-\ln(1-p)$. With rough permittivities $\epsilon=2.2$ (the fast response of the oxide) and $\epsilon_S=11.7$, $W=-0.27$ eV at mid-oxide. I added $W$ to the barrier, cut the sum off at the band edge of the nearer contact, and integrated Eq.~\eqref{eq:pair} numerically from the outgoing wave back to the metal. $T$ rises by a factor of 20. Much of this comes from the layers next to the faces, where a classical image is doubtful. If $W$ is held constant within 0.1 nm of each face, the factor is about 8, and with 0.2 nm it is about 5. The image force raises $T$, but this model does not fix by how much.

Q: And a voltage across the oxide?

A: Let the metal be 0.3 V positive, with the whole drop in the oxide and the electron energy fixed relative to the silicon edge. The field is 2.0 MV/cm, well below the roughly 10 MV/cm at which good SiO$_2$ breaks down. The same integration with the tilted barrier raises $T$ by a factor of 1.6. The field also bends the silicon bands. If the Fermi level is 0.1 eV above the edge, six valleys with masses 0.9, 0.2 and 0.2 hold $1.6\times10^{20}$ electrons per cm$^3$ at zero temperature ($1.8\times10^{20}$ at 300 K), and linear Thomas--Fermi screening has a length of 0.51 nm (0.52 nm at 300 K). With static permittivities 3.9 and 11.7 the bending is $(0.2\ \mathrm{V/nm})(3.9/11.7)(0.51\ \mathrm{nm})$, or 0.034 eV. Including it as an exponential profile, with the drop in the oxide kept at 0.3 V so that the total voltage is slightly larger, makes the total factor 2.0. This is a low estimate: local screening is unreliable when its length is well below the electron wavelength, here about 4 nm. A self-consistent quantum density (Hartree potential only) with a hard wall at the oxide gives an added bending of about 0.065 eV. Placed on flat silicon bands, this makes the total factor about 2.6. Flat bands are themselves an idealization here. The hard wall keeps electrons away from the interface, and in the same calculation this bends the silicon edge down by about 0.17 eV even with no field in the oxide. If the oxide and metal edges move down with it, $T$ rises by a factor of nearly 3 before any voltage is applied, and the voltage then adds a factor of about 2.2.

Q: How does this model stand beside a real contact?

A: The barrier height, masses and field are ordinary for this system. The doping is heavy, as low-resistance contacts require, but 1.5 nm is thick for a contact meant to have low resistance. Besides the image force, real oxides break two assumptions strongly. The first is the parabolic barrier band. With a gap of 9 eV and the same band-edge mass, a two-band dispersion multiplies $\kappa^2$ by $1-3/9$, and the exponential alone grows by a factor of 32. If 0.5 was instead fitted to the decay constant at this depth with a parabolic band, that correction is already in it. The second is uniform thickness: a spot 0.1 nm thinner transmits 3.5 times as much. Either change, like the image force, matters more here than replacing $P$ by one.

Q: And oblique or warm electrons?

A: If half of the 0.1 eV in silicon is motion along the interface, with mass 0.2, $T$ falls to 0.67 of its value. The normal velocity drops by $\sqrt2$, and the oxide barrier rises by $0.05(0.2/0.5)=0.02$ eV. Raising the energy by $k_BT=0.026$ eV at 300 K increases $T$ by a factor of 1.2. The other four valleys lie at $k_\parallel\approx0.85(2\pi/0.543\ \mathrm{nm})=9.8$ nm$^{-1}$. With normal mass 0.2 and an isotropic oxide mass, the model gives them $10^{-7}$ of the $T$ above. That suppression relies on conserved $k_\parallel$; scattering by an amorphous oxide or a rough interface can weaken it greatly. Apart from the combined field and band bending, these factors compare one change at a time with the rectangular barrier, and they need not multiply. The bound $P\le4$ has been proved for the flat barrier with parabolic bands, and I do not claim it for the altered barriers.
